# Why a Dielectric Bilayer between Identical Metals Leaks Differently by Polarity: a numerical check

```python
"""
Result under test: in a dielectric bilayer between identical metals, the
Fowler-Nordheim current from the plate touching layer i is
  J_i = q^3 F_i^2/(8 pi h phi_i) exp(-b_i),
  b_i = 4 sqrt(2 m_i m0) phi_i^(3/2)/(3 hbar q F_i),
with kappa_1 F_1 = kappa_2 F_2 and F_1 t_1 + F_2 t_2 = V.
It applies where q F_i t_i exceeds both barriers and the electron keeps its
energy after leaving the first barrier.
F: field magnitude, phi: barrier, m: relative tunnelling mass,
kappa: relative permittivity, t: thickness, V: bias magnitude.
A layer is stored as (t in nm, kappa, phi in eV, m). A stack is listed from
cathode to anode. Internal field unit: V/nm; energies are in eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.special import expit

q, hbar, h, m0, eps0 = sc.e, sc.hbar, sc.h, sc.m_e, sc.epsilon_0
WAVE = np.sqrt(2 * m0 * q) / hbar * 1e-9       # 1/(nm sqrt(eV))
KB = sc.k / q                               # eV/K


def fields(stack, voltage, sheet=0.0):
    """Layer fields; sheet = trapped electron charge magnitude / eps0, V/nm."""
    (t1, k1, _, _), (t2, k2, _, _) = stack
    first = (voltage - sheet * t2 / k2) / (t1 + t2 * k1 / k2)
    return first, (k1 * first + sheet) / k2


def exponent(layer, field):
    _, _, phi, mass = layer
    return 4 * WAVE * np.sqrt(mass) * phi**1.5 / (3 * field)


def fn_current(layer, field):
    """Current density in A/cm2."""
    phi = layer[2]
    prefactor = q**3 * (field * 1e9)**2 / (8 * np.pi * h * phi * q) / 1e4
    return prefactor * np.exp(-exponent(layer, field))


def band_profile(stack, voltage, step=0.02):
    """Band edge relative to cathode Fermi level, and mass, at midpoints."""
    edges, masses, drop = [], [], 0.0
    for (thickness, _, phi, mass), field in zip(stack, fields(stack, voltage)):
        count = round(thickness / step)
        x = (np.arange(count) + 0.5) * step
        edges.append(phi - drop - field * x)
        masses.append(np.full(count, mass))
        drop += field * thickness
    return np.concatenate(edges), np.concatenate(masses), step


def integrated_current(stack, voltage, temperature=0.0):
    """WKB current integrated over total and transverse energy, A/cm2.
    At finite temperature this is used only at high bias, where anode
    emission is negligible."""
    edge, mass, step = band_profile(stack, voltage)
    if temperature == 0:
        energy = np.linspace(-min(voltage, 2.0), 0.0, 241)
        occupation = np.ones_like(energy)
    else:
        energy = np.linspace(-2.0, 1.2, 321)
        occupation = expit(-energy / (KB * temperature))
    transverse = np.linspace(0.0, 0.4, 81)
    supply = []
    for e in energy:
        squared = (mass * (edge - e))[:, None] + transverse[None, :]
        action = 2 * WAVE * step * np.sqrt(np.maximum(squared, 0)).sum(axis=0)
        supply.append(simpson(np.exp(-action), x=transverse))
    integral = simpson(occupation * np.array(supply), x=energy)
    return q * m0 / (2 * np.pi**2 * hbar**3) * q**2 * integral / 1e4


def wave_transmission(stack, voltage, metal_depth):
    """Normal-incidence transmission at the cathode Fermi energy."""
    edge, mass, step = band_profile(stack, voltage, 0.01)
    k_cathode = WAVE * np.sqrt(metal_depth)
    k_anode = WAVE * np.sqrt(metal_depth + voltage)
    psi, flux = 1.0 + 0j, 1j * k_anode
    for u, mass_here in zip(edge[::-1], mass[::-1]):
        k = WAVE * np.sqrt(complex(-mass_here * u, 1e-14))
        cosine, sine = np.cos(k * step), np.sin(k * step)
        psi, flux = (psi * cosine - mass_here * flux * sine / k,
                     flux * cosine + k * psi * sine / mass_here)
    incident = 0.5 * (psi + flux / (1j * k_cathode))
    return k_anode / (k_cathode * abs(incident)**2)


def poisson_fields(stack, voltage, sheet):
    """Finite-volume solution with an optional electron sheet at the join."""
    step = 0.1
    n1, n2 = (round(layer[0] / step) for layer in stack)
    permittivity = np.r_[np.full(n1, stack[0][1]), np.full(n2, stack[1][1])]
    size = n1 + n2 + 1
    matrix, source = np.zeros((size, size)), np.zeros(size)
    matrix[0, 0] = matrix[-1, -1] = 1
    source[-1] = voltage
    for i in range(1, size - 1):
        left, right = permittivity[i - 1], permittivity[i]
        matrix[i, i - 1:i + 2] = np.array([left, -left - right, right]) / step
    source[n1] = sheet
    potential = np.linalg.solve(matrix, source)
    slope = np.diff(potential) / step
    return slope[0], slope[-1]


def image_exponent(layer, field, optical_kappa):
    """WKB exponent with the image potential of the cathode."""
    _, _, phi, mass = layer
    strength = q / (16 * np.pi * eps0 * optical_kappa) * 1e9
    root = np.sqrt(phi**2 - 4 * field * strength)
    a, b = (phi - root) / (2 * field), (phi + root) / (2 * field)
    # The sine map removes the square-root endpoint behaviour.
    def integrand(angle):
        x = (a + b) / 2 + (b - a) / 2 * np.sin(angle)
        barrier = phi - field * x - strength / x
        return np.sqrt(max(barrier, 0)) * (b - a) / 2 * np.cos(angle)
    value = quad(integrand, -np.pi / 2, np.pi / 2)[0]
    return 2 * WAVE * np.sqrt(mass) * value, 4 * field * strength / phi**2


# Rough round values in the regime of a silica/alumina capacitor.
silica = (6.0, 3.9, 3.6, 0.40)
alumina = (12.0, 8.0, 2.8, 0.25)
bias = 10.0
names = ("silica side", "alumina side")
layers = (silica, alumina)
stacks = ((silica, alumina), (alumina, silica))
optical = (2.1, 2.7)
breakdown = (10.0, 7.0)                     # rough, MV/cm
metal_depth = 7.0                          # eV, wave test only
sheet_density = 1e12                       # electrons/cm2
sheet = q * sheet_density * 1e4 / eps0 * 1e-9

# Electrostatics, with and without trapped interface charge.
for stack in stacks:
    for charge in (0.0, sheet):
        assert np.allclose(fields(stack, bias, charge),
                           poisson_fields(stack, bias, charge), rtol=1e-9)

local = [fields(stack, bias)[0] for stack in stacks]
b = [exponent(layer, f) for layer, f in zip(layers, local)]
formula = [fn_current(layer, f) for layer, f in zip(layers, local)]
numeric = [integrated_current(stack, bias) for stack in stacks]
for i in range(2):
    assert local[i] * layers[i][0] > max(silica[2], alumina[2])
    # Linearizing the action leaves a relative error of order 1/b.
    assert abs(numeric[i] / formula[i] - 1) < 0.05
ratio = formula[0] / formula[1]


def predicted_ratio(first, second, voltage):
    """Polarity ratio written with the shared displacement D/eps0."""
    displacement = voltage / (first[0] / first[1] + second[0] / second[1])
    strengths = [x[1] * np.sqrt(x[3]) * x[2]**1.5 for x in (first, second)]
    prefactor = second[1]**2 * second[2] / (first[1]**2 * first[2])
    return prefactor * np.exp(4 * WAVE / (3 * displacement)
                              * (strengths[1] - strengths[0]))


assert abs(np.log(numeric[0] / numeric[1]
                  / predicted_ratio(silica, alumina, bias))) < 0.05
low_voltage = 8.0
low_numeric = [integrated_current(stack, low_voltage) for stack in stacks]
low_ratio = low_numeric[0] / low_numeric[1]
assert abs(np.log(low_ratio / predicted_ratio(silica, alumina,
                                              low_voltage))) < 0.05
assert low_ratio > numeric[0] / numeric[1]


def numeric_ratio(first, second, voltage=bias):
    return (integrated_current((first, second), voltage)
            / integrated_current((second, first), voltage))


# Separate the effects of permittivity and barrier.
same_kappa = (alumina[0], silica[1], alumina[2], alumina[3])
same_barrier = (alumina[0], alumina[1], silica[2], silica[3])
ratio_same_kappa = numeric_ratio(silica, same_kappa)
ratio_same_barrier = numeric_ratio(silica, same_barrier)
assert ratio_same_kappa < 1 < ratio_same_barrier

strength = [x[1] * np.sqrt(x[3]) * x[2]**1.5 for x in layers]
balanced_phi = (strength[0] / (alumina[1] * np.sqrt(alumina[3])))**(2 / 3)
balanced = (alumina[0], alumina[1], balanced_phi, alumina[3])
balanced_ratio = numeric_ratio(silica, balanced)
prefactor_only = alumina[1]**2 * balanced_phi / (silica[1]**2 * silica[2])
assert abs(balanced_ratio / prefactor_only - 1) < 0.05

# Reciprocity: conductance agrees at zero bias; asymmetry begins linearly.
small_log = [np.log(numeric_ratio(silica, alumina, v)) for v in (0.01, 0.02)]
assert abs(small_log[0]) < 0.1
assert abs(small_log[1] / small_log[0] - 2) < 0.1

# Wave matching and internal reflections alter prefactors by order unity,
# which WKB omits; the large exponential must still agree.
wave_factor = [wave_transmission(stack, bias, metal_depth) / np.exp(-b[i])
               for i, stack in enumerate(stacks)]
assert all(0.1 < factor < 10 for factor in wave_factor)
assert 0.2 < wave_factor[0] / wave_factor[1] < 5

# Temperature, image force, and trapped charge.
heat = {temp: [integrated_current(stack, bias, temp) / numeric[i]
               for i, stack in enumerate(stacks)] for temp in (300, 400)}
image_factor, charge_factor, fill_time = [], [], []
for i, layer in enumerate(layers):
    slope = 1.5 * b[i] / layer[2]
    argument = np.pi * slope * KB * 300
    assert abs(heat[300][i] / (argument / np.sin(argument)) - 1) < 0.06
    b_image, y2 = image_exponent(layer, local[i], optical[i])
    approximation = 1 - y2 + y2 * np.log(y2) / 6
    assert abs(b_image / b[i] - approximation) < 0.005
    image_factor.append(np.exp(b[i] - b_image))
    charged_field = fields(stacks[i], bias, sheet)[0]
    charge_factor.append(fn_current(layer, charged_field) / formula[i])
    fill_time.append(q * sheet_density / formula[i])

step_height = silica[2] - alumina[2]
inner_layer = (silica[0], silica[1], step_height, silica[3])
inner_exponent = exponent(inner_layer, local[0])
shifted = [predicted_ratio(silica, (alumina[0], alumina[1],
           alumina[2] + shift, alumina[3]), bias) for shift in (-0.1, 0.1)]
clear_voltage = [max(silica[2], alumina[2]) * bias / (local[i] * layers[i][0])
                 for i in range(2)]

print(f"Bias magnitude: {bias:.1f} V")
for i, layer in enumerate(layers):
    print(f"{names[i]}: t={layer[0]:.1f} nm, kappa={layer[1]:.1f}, "
          f"barrier={layer[2]:.2f} eV, mass={layer[3]:.2f} m0")
    print(f"  local field: {10 * local[i]:.3f} MV/cm")
    print(f"  voltage across layer: {local[i] * layer[0]:.3f} V")
    print(f"  bias needed to clear both barriers: {clear_voltage[i]:.2f} V")
    print(f"  strength S: {strength[i]:.3f} eV^(3/2)")
    print(f"  tunnelling exponent b: {b[i]:.3f} (no unit)")
    print(f"  formula current: {formula[i]:.3e} A/cm2")
    print(f"  integrated WKB current: {numeric[i]:.3e} A/cm2")
    print(f"  wave/WKB transmission: {wave_factor[i]:.2f} (ratio)")
    print(f"  image-force current factor: {image_factor[i]:.2f} (ratio), "
          f"optical kappa={optical[i]:.1f}")
    print(f"  heat factors, 300 K and 400 K: {heat[300][i]:.2f}, "
          f"{heat[400][i]:.2f} (ratios)")
    print(f"  current factor with trapped sheet: {charge_factor[i]:.3f} (ratio)")
    print(f"  sheet fill time if all trapped: {fill_time[i]:.3g} s")
    print(f"  field/rough breakdown field: {10 * local[i] / breakdown[i]:.2f} "
          f"(ratio), breakdown={breakdown[i]:.0f} MV/cm")
displacement = eps0 * silica[1] * local[0] * 1e9 * 100
print(f"Shared displacement: {displacement:.3f} uC/cm2")
print("Ratios below: silica-side current / alumina-side current")
print(f"Formula ratio at {bias:.0f} V: {ratio:.1f}")
print(f"Integrated ratio at {bias:.0f} V: {numeric[0] / numeric[1]:.1f}")
print(f"Integrated ratio at {low_voltage:.0f} V: {low_ratio:.1f}")
print(f"Prefactor part of formula ratio: {ratio / np.exp(b[1] - b[0]):.3f}")
print(f"Exponential part of formula ratio: {np.exp(b[1] - b[0]):.2f}")
print(f"Ratio, both kappa={silica[1]:.1f}: {ratio_same_kappa:.3e}")
print(f"Ratio, both barriers and masses silica-like: {ratio_same_barrier:.3e}")
print(f"Alumina-side barrier for equal exponents: {balanced_phi:.3f} eV")
print(f"Integrated ratio at equal exponents: {balanced_ratio:.3f}")
print(f"Prefactor-only prediction there: {prefactor_only:.3f}")
print(f"Log ratios at 0.01 V and 0.02 V: {small_log[0]:.4f}, {small_log[1]:.4f}")
print(f"Ratio with image force: {ratio * image_factor[0] / image_factor[1]:.1f}")
for temp in (300, 400):
    print(f"Integrated ratio at {temp} K: "
          f"{numeric[0] / numeric[1] * heat[temp][0] / heat[temp][1]:.1f}")
print(f"Ratio for alumina barrier shifted -0.1, +0.1 eV: "
      f"{shifted[0]:.1f}, {shifted[1]:.1f}")
print(f"Trapped sheet used above: {sheet_density:.1e} electrons/cm2")
print(f"Inner step: {step_height:.2f} eV; exponent at alumina band edge: "
      f"{inner_exponent:.2f}")
print(f"Metal band depth in wave test: {metal_depth:.1f} eV")
print("all good")
```

It prints:

```
Bias magnitude: 10.0 V
silica side: t=6.0 nm, kappa=3.9, barrier=3.60 eV, mass=0.40 m0
  local field: 8.439 MV/cm
  voltage across layer: 5.063 V
  bias needed to clear both barriers: 7.11 V
  strength S: 16.848 eV^(3/2)
  tunnelling exponent b: 34.969 (no unit)
  formula current: 1.984e-08 A/cm2
  integrated WKB current: 1.931e-08 A/cm2
  wave/WKB transmission: 1.72 (ratio)
  image-force current factor: 11.31 (ratio), optical kappa=2.1
  heat factors, 300 K and 400 K: 1.28, 1.59 (ratios)
  current factor with trapped sheet: 0.357 (ratio)
  sheet fill time if all trapped: 8.08 s
  field/rough breakdown field: 0.84 (ratio), breakdown=10 MV/cm
alumina side: t=12.0 nm, kappa=8.0, barrier=2.80 eV, mass=0.25 m0
  local field: 4.114 MV/cm
  voltage across layer: 4.937 V
  bias needed to clear both barriers: 7.29 V
  strength S: 18.741 eV^(3/2)
  tunnelling exponent b: 38.898 (no unit)
  formula current: 1.191e-10 A/cm2
  integrated WKB current: 1.162e-10 A/cm2
  wave/WKB transmission: 2.50 (ratio)
  image-force current factor: 5.96 (ratio), optical kappa=2.7
  heat factors, 300 K and 400 K: 1.72, 2.87 (ratios)
  current factor with trapped sheet: 0.310 (ratio)
  sheet fill time if all trapped: 1.34e+03 s
  field/rough breakdown field: 0.59 (ratio), breakdown=7 MV/cm
Shared displacement: 2.914 uC/cm2
Ratios below: silica-side current / alumina-side current
Formula ratio at 10 V: 166.5
Integrated ratio at 10 V: 166.1
Integrated ratio at 8 V: 443.7
Prefactor part of formula ratio: 3.273
Exponential part of formula ratio: 50.88
Ratio, both kappa=3.9: 1.328e-10
Ratio, both barriers and masses silica-like: 3.835e+16
Alumina-side barrier for equal exponents: 2.608 eV
Integrated ratio at equal exponents: 3.048
Prefactor-only prediction there: 3.048
Log ratios at 0.01 V and 0.02 V: 0.0419, 0.0839
Ratio with image force: 315.9
Integrated ratio at 300 K: 124.4
Integrated ratio at 400 K: 91.9
Ratio for alumina barrier shifted -0.1, +0.1 eV: 20.4, 1411.5
Trapped sheet used above: 1.0e+12 electrons/cm2
Inner step: 0.80 eV; exponent at alumina band edge: 3.66
Metal band depth in wave test: 7.0 eV
all good
```
